Film modulus and thermal expansion from curvature on two substrates

Two films, each 1 µm thick, lie on silicon wafers 500 µm thick. One has a biaxial modulus of 10 GPa and a thermal expansion of 12 ppm/K, the other 20 GPa and 7.5 ppm/K. When the wafers are heated, their curvatures change by −11.975 and −11.970 in units of 10⁻⁶ per metre per kelvin, a difference of 0.04 %. On gallium arsenide wafers of the same thickness the two films give −11.629 and −5.811. Silicon alone cannot tell the films apart, and the second wafer can. The reason lies in how modulus and expansion enter the curvature.

**Wafer and film as elastic plates**

The film is linear elastic and isotropic in its plane, with Young's modulus E_f, Poisson ratio ν_f, thickness h_f and thermal expansion α_f. Under equal stress σ in both in-plane directions its elastic strain is (σ − ν_f σ)/E_f. The ratio of stress to strain is therefore the biaxial modulus M_f = E_f/(1 − ν_f).

The wafer is a cubic crystal with a (001) surface. For equal in-plane strains ε, the free surface requires zero normal stress:

2c₁₂ε + c₁₁ε_z = 0, so ε_z = −2c₁₂ε/c₁₁.

The in-plane stress is (c₁₁ + c₁₂)ε + c₁₂ε_z. Inserting ε_z gives the wafer's biaxial modulus

M_s = c₁₁ + c₁₂ − 2c₁₂²/c₁₁.   (1)

A quarter turn about the surface normal changes neither the wafer nor the load. The curvature must then be unchanged too, which requires κ_xx = κ_yy and κ_xy = 0. The wafer bends into a spherical cap with one curvature κ, counted positive when the film is on the concave side.

**Curvature of the bilayer**

Let f_f and f_s be the strains that film and wafer would take if separated. The misfit is

ε_m = f_s − f_f,

positive when the wafer must stretch the film. After bonding, the film carries a tensile force N per unit width. With no outside load the wafer carries −N. The mid-plane strains are

film: f_f + N/(M_f h_f),  wafer: f_s − N/(M_s h_s).

The total strain falls linearly towards the concave side, at the rate κ. The mid-planes are H/2 apart, where H = h_f + h_s, so the wafer's mid-plane strain exceeds the film's by κH/2:

ε_m − N[1/(M_f h_f) + 1/(M_s h_s)] = κH/2.   (2)

The forces N and −N form a couple NH/2. It is balanced by the bending moments of the layers, each Mκh³/12 about its own mid-plane. Hence

N = κ(M_f h_f³ + M_s h_s³)/(6H).   (3)

Now set η = h_f/h_s and m = M_f/M_s. The factors needed in (2) become

H = h_s(1 + η),
M_f h_f³ + M_s h_s³ = M_s h_s³(1 + mη³),
1/(M_f h_f) + 1/(M_s h_s) = (1 + mη)/(mη M_s h_s).

Substituting (3) into (2) gives

ε_m = κh_s[(1 + η)/2 + (1 + mη³)(1 + mη)/(6mη(1 + η))].

Over the common denominator 6mη(1 + η), the numerator is

3mη(1 + η)² + (1 + mη³)(1 + mη) = 1 + 4mη + 6mη² + 4mη³ + m²η⁴.

The curvature is therefore

κ = (6mη ε_m/h_s)(1 + η)/(1 + 4mη + 6mη² + 4mη³ + m²η⁴).   (4)

For a thin film the last fraction is 1 + η(1 − 4m) to first order in η. The leading term is Stoney's equation. With the film stress σ = M_f ε_m it reads

κ = 6h_f σ/(M_s h_s²), or σ = M_s h_s² κ/(6h_f).   (5)

These equations contain no physical constants and read the same in atomic units.

**Why two wafers suffice**

Label the wafers i = 1, 2, with expansions α_i, moduli M_i and thicknesses h_i. Let the film have elastic strain e_d at the deposition temperature T_d. On a thick wafer its later strain is

e_i(T) = e_d + (α_i − α_f)(T − T_d).   (6)

For the present M_f and the expansions are constant over the measured range, and nothing in the film relaxes. Define the stress slope from the measured curvature by

S_i = [M_i h_i²/(6h_f)] dκ_i/dT.   (7)

By (5) and (6),

S_i = M_f(α_i − α_f).   (8)

The constant e_d has dropped out, so the stress left by deposition need not be known. With constant expansions, one wafer fixes the product in (8) and no more. For the two films of the opening, the product on silicon (3 ppm/K) is 10 × (3 − 12) = −90 and 20 × (3 − 7.5) = −90 kPa/K. On gallium arsenide (6 ppm/K) it is −60 and −30 kPa/K.

Subtracting the two equations (8) removes α_f:

M_f = (S₁ − S₂)/(α₁ − α₂).   (9)

To find α_f, form the combination

α₂S₁ − α₁S₂ = M_f(α₁α₂ − α₂α_f − α₁α₂ + α₁α_f) = M_f α_f(α₁ − α₂).

Since M_f(α₁ − α₂) = S₁ − S₂, division gives

α_f = (α₂S₁ − α₁S₂)/(S₁ − S₂).   (10)

Geometrically, S plotted against substrate expansion is a straight line of slope M_f that crosses zero at α_f. Two points determine it if α₁ ≠ α₂. As α₁ approaches α₂ the points merge and the line is lost. To obtain both constants, the film must be the same on both wafers, and the wafer moduli and all thicknesses must be known.

**A worked inversion**

The example uses rough typical values for a porous organosilicate film on silicon (wafer 1) and gallium arsenide (wafer 2). The film constants put in are 10 GPa and 12 ppm/K. Curvatures at 16 temperatures from 300 to 450 K were calculated from force and moment balance with the full cubic stiffness of the wafers, without using (1), (4) or (5). Equation (1) gives

M₁ = 166 + 64 − 2 × 64²/166 = 180.65 GPa,
M₂ = 119 + 54 − 2 × 54²/119 = 123.99 GPa.

For silicon the prefactor in (7) is

180.65 × 10⁹ × (500 × 10⁻⁶)²/(6 × 10⁻⁶) = 7.527 × 10⁹ Pa m,

and for gallium arsenide it is 5.166 × 10⁹ Pa m. Multiplied by the curvature slopes −11.975 × 10⁻⁶ and −11.629 × 10⁻⁶ per metre per kelvin, they give S₁ = −90.14 and S₂ = −60.08 kPa/K. The curvature slopes are nearly equal because gallium arsenide has two thirds of the thermal misfit but is also more compliant: (6/9) × (180.65/123.99) = 0.97.

From (9) and (10),

M_f = (−90.14 + 60.08) kPa/K ÷ (−3 ppm/K) = 10.02 GPa,
α_f = [6 × (−90.14) − 3 × (−60.08)]/(−30.06) = 12.00 ppm/K.

The excess of 0.2 % in M_f comes from the finite film thickness. Here η = 0.002, and the first-order factors 1 + η(1 − 4m) are 1.0016 for silicon and 1.0014 for gallium arsenide. Dividing each S_i by its factor, with m taken from the first estimate of M_f, returns 10.000 GPa and 12.000 ppm/K. In other units the modulus is 0.0624 eV/Å³.

**How measurement errors grow**

Differentiating (8) gives dS_i = (α_i − α_f)dM_f − M_f dα_f. Subtracting the two cases gives

dM_f = (dS₁ − dS₂)/(α₁ − α₂).

Putting this into the equation for i = 1 and solving for dα_f gives

dα_f = [(α₂ − α_f)dS₁ − (α₁ − α_f)dS₂]/[M_f(α₁ − α₂)].

For independent errors the squares add:

δM_f = √(δS₁² + δS₂²)/|α₁ − α₂|,   (11)

δα_f = √[(α₂ − α_f)²δS₁² + (α₁ − α_f)²δS₂²]/(M_f|α₁ − α₂|).   (12)

A least-squares slope is Σ(T − T̄)κ/Σ(T − T̄)², where T̄ is the mean temperature. Independent noise δκ in each reading therefore gives a slope error δκ/√Σ(T − T̄)². For 16 temperatures spaced by 10 K the root is 184 K. Noise of 2 × 10⁻⁵ per metre then gives a slope error of 1.08 × 10⁻⁷ per metre per kelvin, or 0.9 % of either slope. The stress slopes are uncertain by 0.82 and 0.56 kPa/K, and (11) and (12) give

δM_f = 0.33 GPa, δα_f = 0.23 ppm/K.

Repeating the inversion on 20,000 noisy data sets gives standard deviations of 0.331 GPa and 0.235 ppm/K. An error of 0.9 % in the slopes has become 3.3 % in the modulus, because the modulus rests on a difference one third as large as S₁. The expansion suffers because 12 ppm/K lies outside the interval from 3 to 6 ppm/K, so the line must be extrapolated.

Systematic errors follow the same geometry. If both films are 5 % thicker than assumed, both S_i grow in magnitude by 5 %. The inferred modulus becomes 10.52 GPa, while α_f, which depends on the ratio S₁/S₂, stays at 12.00 ppm/K. If the film on gallium arsenide alone is 1 % thicker, the results are 9.82 GPa and 12.18 ppm/K. Equality of the two films matters more to α_f than their common thickness.

The wafer expansions must belong to the measured range. Using 2.6 instead of 3 ppm/K for silicon, as if a room-temperature value had been applied to the whole range, changes the denominator in (9) from 3 to 3.4 ppm/K. The result is 8.84 GPa and 12.80 ppm/K.

**When the film modulus changes with temperature**

Let the stress be σ_i = M_f(T)e_i(T), with e_i still given by (6). Writing M_f′ = dM_f/dT, the slope is now

S_i = M_f′e_i + M_f(α_i − α_f) = M_f′e_d + A(α_i − α_f),
A = M_f + M_f′(T − T_d).   (13)

Equation (9) then returns A instead of M_f. The apparent expansion is

α_i − S_i/A = α_f − M_f′e_d/A.   (14)

The deposition strain, harmless before, now shifts the answer. Take M_f = 10 GPa at 375 K, the middle of the range, with M_f′ = −2 MPa/K, T_d = 675 K and e_d = 0.002. Then A = 10 + 0.6 = 10.6 GPa, and the expansion shifts by +0.38 ppm/K. The stress is quadratic in T, and a straight-line fit over symmetrically placed temperatures gives its slope at the midpoint, so (13) applies there. Inversion of the calculated curvatures gives 10.62 GPa and 12.37 ppm/K, as predicted apart from the small thickness error.

Absolute stresses remove this bias. By (6), the two films' elastic strains differ by (α₁ − α₂)(T − T_d), whatever the common value of e_d. Therefore

M_f(T) = (σ₁ − σ₂)/[(α₁ − α₂)(T − T_d)].   (15)

With M_f(T) known, e_i = σ_i/M_f, and differentiating (6) gives

α_f = α_i − d(σ_i/M_f)/dT.   (16)

On the same data, (15) gives 10.17 GPa at 300 K and 9.88 GPa at 450 K, against 10.15 and 9.85 GPa put in, and (16) gives 12.00 ppm/K. These values are for noise-free data. With noise of 2 × 10⁻⁵ per metre in each reading, the difference σ₁ − σ₂ is uncertain by 0.18 MPa, out of 11.4 MPa at 300 K and 6.7 MPa at 450 K. Each value from (15) then scatters by 1.6 to 2.7 %, comparable to the 3 % change of M_f over the range. The result of (16) scatters by about 0.46 ppm/K, twice the scatter of the slope method and more than the 0.38 ppm/K bias removed. The gain in α_f therefore needs lower noise or more readings. The method also sets stricter conditions. The shape of each bare wafer must be subtracted to obtain absolute curvature, and T_d must be known and kept away from the measured range. For (15), the difference between the two elastic strains must follow (6) all the way from T_d to T, not only over the measured range. Relaxation of the film in between breaks this unless it is equal on both wafers. If the wafer expansions vary, α₁ − α₂ in (15) is their mean difference between T_d and T. Equation (16) also requires that the film does not relax over the measured range. The film must also have had the same elastic strain on both wafers at T_d. If e_d is larger by 10⁻⁴, or 5 %, on silicon alone, (15) overestimates M_f by the fraction 10⁻⁴/[(α₂ − α₁)(T_d − T)], which is 9 % at 300 K and 15 % at 450 K. This is more than the 6 % bias in the modulus that the method is meant to remove, and (16) then gives 12.56 ppm/K, an error larger than the 0.38 ppm/K shift. The method helps only if the two depositions are closely equal.

**Other sources of curvature**

Suppose some process adds the same stress rate s₀ per kelvin on both wafers. Then

S_i = M_f(α_i − α_f) + s₀ = M_f[α_i − (α_f − s₀/M_f)].

The modulus is unaffected, and the apparent expansion falls by s₀/M_f. A tensile drift of 1 MPa over 150 K means s₀ = 6.7 kPa/K and a shift of −0.67 ppm/K. The inversion indeed gives 11.33 ppm/K, with the modulus still 10.02 GPa.

Softening of the wafers acts through (5). If M_i falls with temperature but is treated as constant, the existing curvature grows, and S_i acquires the extra term −σ_i M_i′/M_i. At 375 K the stresses are about 47 MPa on silicon and 38 MPa on gallium arsenide. A relative change of −10⁻⁴ per kelvin, taken equal for both wafers, adds 4.7 and 3.8 kPa/K. The apparent constants become 9.72 GPa and 11.79 ppm/K. Thermal expansion of the thicknesses in (5) acts in the same way at a smaller rate. For a fully isotropic film with ν_f = 0.25, h_f/h_i² grows by about 12 ppm/K on silicon and 4 ppm/K on gallium arsenide. This gives roughly 9.88 GPa and 12.06 ppm/K, a larger shift than the 0.2 % thickness correction above.

Heat flow can be the largest disturbance in this example. A flux q entering at the back of a wafer of conductivity k makes the back hotter than the front by qh_s/k. The back then wants to be longer by the strain αqh_s/k, and the wafer accommodates this by bending. Dividing by h_s gives the added curvature

κ_q = αq/k,   (17)

independent of wafer thickness and positive when the film side is cooler. A black surface at 450 K facing surroundings at 300 K loses 1866 W/m². On gallium arsenide, with k = 35 W/(m K), this gives κ_q = 0.32 × 10⁻³ per metre, 18 % of the curvature change being measured. Silicon, with lower expansion and k = 110 W/(m K), gains 0.05 × 10⁻³ per metre. The inversion then yields 12.8 GPa and 9.8 ppm/K. These sizes assume a black surface. A less emissive surface loses less by radiation (an emissivity of 0.1 on both wafers gives 10.3 GPa and 11.7 ppm/K), while surrounding gas can carry additional heat. Uniform heating, or subtraction of a bare-wafer run with the same heat flow, removes this term.

The largest deflection in the undisturbed example, at a wafer radius of 50 mm, is κR²/2 = 10 µm. This is 2 % of the wafer thickness, so linear plate bending is a reasonable description.

**Use for low-k films**

The film parameters are in the regime of porous organosilicate dielectrics, whose stiffness and expansion vary widely with porosity and composition. Real films of this class can take up water and release it on heating, which breaks the assumption that thermal strain alone changes the stress. The 1 MPa drift above shows the sensitivity: 6 % in α_f. It is a chosen size, not a measured one, and a drift that differs between the wafers would disturb M_f as well. Repeating the heating cycle in a dry atmosphere until the curvature retraces itself tests for such a change, but not for a reversible variation of M_f.

The separate value of M_f matters for fracture because stress alone does not give stored energy. Two equal in-plane stresses, each acting through the strain σ/M_f, store 2 × ½σ²/M_f per volume, or

U = h_f σ²/M_f   (18)

per area. At 300 K the film on silicon carries 53.8 MPa, so U = 10⁻⁶ × (53.8 × 10⁶)²/10¹⁰ = 0.29 J/m². A film of 20 GPa at the same stress and thickness would store half as much. This is the energy of full in-plane relaxation per area of film. The energy that drives a particular crack, per area of crack, is U times a factor that depends on the crack's geometry, on the stiffness of the wafer and on ν_f, which the curvature measurement does not supply. The factor can exceed one, because a crack through the film also relaxes the film beside it. The numerical output lists the inputs and the disturbed cases together.

Computed results

```
INPUTS (rough typical values)
film thickness: 1 um
wafer thickness, both: 500 um
film biaxial modulus put in: 10 GPa
film expansion put in: 12 ppm/K
film Poisson ratio: 0.25
Si c11, c12, c44: 166, 64, 80 GPa
Si expansion: 3 ppm/K
Si heat conductivity: 110 W/(m K)
GaAs c11, c12, c44: 119, 54, 59 GPa
GaAs expansion: 6 ppm/K
GaAs heat conductivity: 35 W/(m K)
temperatures: 16 from 300 to 450 K
deposition temperature: 675 K
elastic strain at deposition: 0.002
RESULTS
Si (001) biaxial modulus: 180.65 GPa
Si curvature at 300 K: 7.1520 1e-3/m
Si curvature at 450 K: 5.3557 1e-3/m
Si curvature slope: -11.975 1e-6/(m K)
Si film stress at 300 K: 53.83 MPa
Si stress slope S: -90.140 kPa/K
GaAs (001) biaxial modulus: 123.99 GPa
GaAs curvature at 300 K: 8.2375 1e-3/m
GaAs curvature at 450 K: 6.4931 1e-3/m
GaAs curvature slope: -11.629 1e-6/(m K)
GaAs film stress at 300 K: 42.56 MPa
GaAs stress slope S: -60.081 kPa/K
two-wafer result: M_f 10.020 GPa, a_f 11.996 ppm/K
thickness-corrected: M_f 10.00000 GPa, a_f 11.99999 ppm/K
corrected M_f converted: 0.06242 eV/angstrom^3
rival film: M_f 20.0 GPa, a_f 7.50 ppm/K
rival slope on Si: -11.970 1e-6/(m K)
rival slope on GaAs: -5.811 1e-6/(m K)
curvature noise per reading: 0.02 1e-3/m
noise error, formula: 0.330 GPa, 0.234 ppm/K
noise error, sampled: 0.331 GPa, 0.235 ppm/K
NEGLECTED EFFECTS (apparent film constants)
film 5 % thicker on both: M_f 10.522 GPa, a_f 11.996 ppm/K
film 1 % thicker on GaAs only: M_f 9.819 GPa, a_f 12.180 ppm/K
stress drift 1 MPa over range: M_f 10.019 GPa, a_f 11.330 ppm/K
film modulus -2e-4 per K: M_f 10.621 GPa, a_f 12.373 ppm/K
cured: M_f(300 K) 10.174, M_f(450 K) 9.875 GPa
true: M_f(300 K) 10.150, M_f(450 K) 9.850 GPa
cured a_f: 11.999 ppm/K
wafer moduli -1e-4 per K: M_f 9.719 GPa, a_f 11.791 ppm/K
black-body net flux at 450 K: 1866 W/m^2
GaAs curvature from that flux: 0.3199 1e-3/m
black-body heat flow: M_f 12.806 GPa, a_f 9.842 ppm/K
Si expansion taken as 2.6 ppm/K: M_f 8.841 GPa, a_f 12.796 ppm/K
largest deflection, radius 50 mm: 10.30 um
```
